# Mobile-ion centroid and the triangular-voltage-sweep peak

A mobile positive ion in a gate oxide contributes to the flat-band voltage according to its position. A slow voltage ramp on the hot oxide moves the ions from one electrode to the other and draws a current peak in the external circuit. Both effects follow from the mean position of the ions, the centroid. This tutorial derives the centroid as a function of oxide voltage, then the current peak, its area and the flat-band shift.

## Premises and conventions

The coordinate $x$ runs from the gate, $x=0$, to the silicon, $x=t$. All charges, capacitances and currents are per unit area.

1. **Geometry.** The oxide is a uniform planar layer of permittivity $\varepsilon$ and capacitance $C_{ox}=\varepsilon/t$. Quantities depend on $x$ alone.
2. **Ions.** The oxide holds $N_m$ mobile ions per area, each of charge $+q$. Their total charge is $Q_m=qN_m$. There is no other oxide charge.
3. **Blocking electrodes.** Ions neither enter nor leave the oxide, and no electrons pass through it.
4. **Slow ramp.** At each moment of the sweep the ions have the equilibrium distribution that belongs to the momentary voltage.
5. **Dilute ions.** In the ion distribution, the potential made by the ions themselves is neglected. A later section derives what this premise costs.
6. **Voltages.** The oxide voltage is $V_{ox}=\phi(0)-\phi(t)$, gate minus silicon. The gate voltage is $V_G=\Phi_{ms}+\psi_s+V_{ox}$, where $\Phi_{ms}$ is the work-function difference expressed as a voltage and $\psi_s$ is the band bending in the silicon. During the sweep $\psi_s$ is taken as constant, so that $V_{ox}$ and $V_G$ change at the same rate $\alpha$.

Two dimensionless variables shorten the algebra:

$$u=\frac{qV_{ox}}{kT},\qquad m=\frac{\bar x}{t},\qquad \bar x=\frac{1}{Q_m}\int_0^t x\,\rho(x)\,dx .$$

Here $\rho$ is the ionic charge density. The number $m$ is 0 when all ions are at the gate and 1 when all are at the silicon.

## Step 1: the ion distribution

Let $n(x)$ be the ion concentration, $D$ the diffusion coefficient and $E$ the electric field. With the Einstein relation for non-degenerate particles, the mobility is $qD/kT$ and the particle flux is

$$\Gamma=-D\frac{dn}{dx}+\frac{qD}{kT}\,nE .$$

In equilibrium $n$ does not change with time, so continuity makes $\Gamma$ independent of $x$. The electrodes block the ions, so $\Gamma=0$ at $x=0$, and therefore $\Gamma=0$ everywhere. This leaves

$$\frac{1}{n}\frac{dn}{dx}=\frac{qE}{kT}.$$

By the dilute premise, the field in this equation is the uniform field $E=V_{ox}/t$. Integration gives

$$n(x)\propto e^{ux/t}. \tag{1}$$

For positive $V_{ox}$ the field points from gate to silicon, and the concentration of positive ions rises towards the silicon, as the sign in (1) says.

## Step 2: the centroid

With $s=x/t$, the centroid is the mean of $s$ under the weight $e^{us}$:

$$m(u)=\frac{\int_0^1 s\,e^{us}\,ds}{\int_0^1 e^{us}\,ds}.$$

The denominator is $(e^u-1)/u$. Integration by parts gives the numerator,

$$\int_0^1 s\,e^{us}\,ds=\frac{e^u}{u}-\frac{e^u-1}{u^2}.$$

Division yields $e^u/(e^u-1)-1/u$, or

$$\boxed{\,m(u)=\frac{1}{1-e^{-u}}-\frac1u\,} \tag{2}$$

At $u=0$ the weight is uniform and $m=1/2$, which is the limit of (2). For $u\to+\infty$ the result tends to 1, and for $u\to-\infty$ it tends to 0.

Reversing the voltage reflects the distribution about the middle of the oxide. Hence

$$m(-u)=1-m(u). \tag{3}$$

For large positive $u$ the exponential in (2) vanishes faster than $1/u$. The remaining distance from the silicon is then $t-\bar x\approx t/u$. The centroid approaches the electrode as the inverse of the voltage, and this will fix the charge missed by a finite sweep.

## Step 3: the charge on the gate

The external circuit responds to charge on the electrodes, so the centroid must be connected with the gate charge $Q_G$. Gauss's law gives the field in the oxide,

$$E(x)=\frac{1}{\varepsilon}\left[Q_G+\int_0^x\rho(x')\,dx'\right].$$

The oxide voltage is the integral of this field from 0 to $t$. In the double integral, the charge at $x'$ contributes over the remaining length $t-x'$:

$$V_{ox}=\frac{1}{\varepsilon}\left[Q_G\,t+\int_0^t(t-x')\rho(x')\,dx'\right]
=\frac{Q_G+Q_m(1-m)}{C_{ox}} .$$

Solved for the gate charge, this is

$$Q_G=C_{ox}V_{ox}-Q_m(1-m). \tag{4}$$

The first term is the charge of the capacitor without ions. The second is the image charge of the ions on the gate. Equation (4) uses Gauss's law with the full ionic charge, so it does not need the dilute premise.

## Step 4: the current during the ramp

No charge crosses the oxide boundary, so the current density into the gate is $J=dQ_G/d\tau$, where $\tau$ is time. The ramp sets $dV_{ox}/d\tau=\alpha$. Differentiation of (4) gives

$$J=\alpha C_{ox}+J_{ion},\qquad J_{ion}=\alpha Q_m\frac{dm}{dV_{ox}}=\alpha Q_m\frac{q}{kT}\,g(u),\qquad g(u)=\frac{dm}{du}. \tag{5}$$

The first part is a constant baseline. The second is the ionic current. Differentiating (2),

$$g(u)=\frac{1}{u^2}-\frac{e^{-u}}{(1-e^{-u})^2}=\frac{1}{u^2}-\frac{1}{4\sinh^2(u/2)}. \tag{6}$$

The last form uses $(1-e^{-u})^2=4e^{-u}\sinh^2(u/2)$.

On the return branch of a triangular sweep $\alpha$ changes sign, while $g(u)$ stays the same. The whole current then changes sign at each oxide voltage. Within the slow-ramp premise the two branches have their peaks at the same voltage.

## Step 5: position and height of the peak

**Height at zero oxide voltage.** Differentiating the ratio of integrals for $m$ with respect to $u$ gives the mean of $s^2$ minus the square of the mean of $s$. So $g$ is the variance of the normalised ion position. At $u=0$ the ions are spread uniformly and

$$g(0)=\int_0^1\left(s-\tfrac12\right)^2ds=\frac1{12}. \tag{7}$$

**This is the maximum.** By (3), $g$ is an even function, so it suffices to show that it falls for $u>0$. Differentiating (6),

$$g'(u)=-\frac{2}{u^3}+\frac{\cosh(u/2)}{4\sinh^3(u/2)} .$$

With $v=u/2$, the condition $g'<0$ becomes

$$\sinh^3v>v^3\cosh v\qquad(v>0).$$

Both sides are now expanded in powers of $v$. The identity $\sinh^3v=(\sinh3v-3\sinh v)/4$ gives the left side. The coefficients of $v^{2j+1}/(2j+1)!$, with $j\ge1$, are

$$A_j=\frac{3^{2j+1}-3}{4}\quad\text{(left)},\qquad B_j=(2j+1)(2j)(2j-1)\quad\text{(right)}.$$

For $j=1$ and $j=2$ they are equal. For $j=3$ the left one is 546 and the right one 210. From one $j$ to the next, $A_j$ grows by a factor larger than 9, because $A_{j+1}=9A_j+6$. The other coefficient grows by

$$\frac{B_{j+1}}{B_j}=\frac{(2j+3)(2j+2)}{(2j)(2j-1)},$$

which falls with $j$ and is already below 3 at $j=3$. So $A_j>B_j$ for all $j\ge3$, and the inequality holds. The ionic current has a single peak, at $V_{ox}=0$, with the height

$$\boxed{\,J_{peak}=\frac{\alpha Q_m q}{12\,kT}\,} \tag{8}$$

for $\alpha>0$.

**Width.** Since $g$ falls steadily from $1/12$ to 0, it takes the value $1/24$ at one positive $u_h$. The root is $u_h=$ 4.161. The full width at half height is therefore

$$W=2u_h\frac{kT}{q}. \tag{9}$$

Height and width vary with temperature in opposite ways, so their product is independent of temperature.

## Step 6: the area of the peak

The area under the ionic current, plotted against oxide voltage, follows directly from (5). For a sweep from $-V_0$ to $+V_0$, with $u_0=qV_0/kT$,

$$\int_{-V_0}^{V_0}J_{ion}\,dV_{ox}=\alpha Q_m\left[m(u_0)-m(-u_0)\right]=\alpha Q_mF(u_0). \tag{10}$$

By (3) the bracket equals $2m(u_0)-1$. Inserting (2),

$$F(u_0)=\coth\frac{u_0}{2}-\frac{2}{u_0}. \tag{11}$$

As $V_0\to\infty$, $F\to1$ and the full area becomes

$$\boxed{\,\int_{-\infty}^{\infty}J_{ion}\,dV_{ox}=\alpha Q_m\,} \tag{12}$$

Dividing the area by $\alpha q$ gives the ion density $N_m$. Temperature enters a finite sweep through $F$, and it drops out of the full area.

## Step 7: the flat-band shift

In a bias-temperature test the hot oxide is held at $V_{ox}=-V_0$ or $+V_0$ until the ions are in equilibrium. It is then cooled. The further premises are that cooling freezes the ions in place, and that both flat-band readings are taken at the same temperature, with the same $\Phi_{ms}$ and $C_{ox}$.

At flat band $\psi_s=0$ and the silicon carries no charge. Overall neutrality then requires $Q_G=-Q_m$. Equation (4) gives

$$-Q_m=C_{ox}V_{ox}-Q_m(1-m)\quad\Rightarrow\quad V_{ox}=-\frac{Q_m}{C_{ox}}\,m .$$

The gate voltage at this point is the flat-band voltage,

$$V_{FB}=\Phi_{ms}-\frac{Q_m}{C_{ox}}\frac{\bar x}{t}. \tag{13}$$

Ions at the gate leave $V_{FB}$ unchanged, and ions at the silicon shift it by the full amount. The difference between the reading after positive stress and the reading after negative stress is

$$\Delta V_{FB}=-\frac{Q_m}{C_{ox}}\left[m(u_0)-m(-u_0)\right]=-\frac{Q_m}{C_{ox}}F(u_0). \tag{14}$$

For complete transfer, $F\to1$, this becomes

$$\boxed{\,\Delta V_{FB}=-\frac{Q_m}{C_{ox}}\,} \tag{15}$$

The same factor $F$ appears in (10) and (14). A sweep and a stress test with the same hot temperature and the same end voltages therefore yield the same apparent ion charge.

## Step 8: what the dilute premise costs

The ions' own potential enters through the ratio

$$\lambda=\frac{qQ_m}{C_{ox}kT}. \tag{16}$$

By (8), the ionic peak divided by the baseline $\alpha C_{ox}$ is $\lambda/12$. The ratio can thus be read from the sweep itself.

To restore the ions' potential, replace it by its mean-field value, that is, the potential of the smooth charge density $\rho(x)$. The total potential is then the linear part due to $V_{ox}$ plus an ionic part that vanishes at both electrodes. Let $h(s)$ be the ionic part multiplied by $q/kT$. The normalised distribution $p(s)$ obeys

$$p(s)\propto e^{us-h(s)},\qquad h''=-\lambda p,\qquad h(0)=h(1)=0. \tag{17}$$

**A bound for the ends of the sweep.** A unit share of the ions placed at $s'$ produces a triangular $h$ with its top at $s'$ and height $\lambda s'(1-s')$, which is at most $\lambda/4$. Since $p$ is a weighted sum of such sheets, $0\le h\le\lambda/4$. Now write

$$1-m=\frac{\int_0^1(1-s)\,e^{us-h}\,ds}{\int_0^1e^{us-h}\,ds}.$$

The factor $e^{-h}$ lies between $e^{-\lambda/4}$ and 1 in both integrals. Hence $1-m$ lies between $e^{-\lambda/4}$ and $e^{\lambda/4}$ times its dilute value. The same argument holds for $m$. The missed fraction $1-F=[1-m(u_0)]+m(-u_0)$ therefore obeys the same bounds.

**The slope at the peak position.** Equation (17) gives $(\ln p)''=\lambda p$. It is solved by

$$p(s)=\frac{2k_0^2}{\lambda\cos^2[k_0(s-s_0)]}, \tag{18}$$

as two differentiations of $\ln p$ confirm. The solution of (17) is unique. If there were two, multiplying the difference of their equations by $h_1-h_2$ and integrating would give

$$\int_0^1(h_1'-h_2')^2ds=\lambda\int_0^1(h_1-h_2)(p_1-p_2)\,ds=-\lambda\int_0^1(\ln p_1-\ln p_2)(p_1-p_2)\,ds\le0,$$

because $h_1-h_2$ equals $-(\ln p_1-\ln p_2)$ up to a constant, and a constant integrates to zero against $p_1-p_2$. So $h_1=h_2$.

Put $s_0=\tfrac12-\delta$. Normalisation of (18) and the condition $u=\ln[p(1)/p(0)]$ read

$$\lambda=2k_0\left[\tan k_0(\tfrac12+\delta)+\tan k_0(\tfrac12-\delta)\right],\qquad
u=2\ln\frac{\cos k_0(\frac12-\delta)}{\cos k_0(\frac12+\delta)} .$$

At $\delta=0$ we have $u=0$ and

$$4k_0\tan\frac{k_0}{2}=\lambda,\qquad 0<k_0<\pi. \tag{19}$$

Changing the sign of $\delta$ leaves the normalisation unchanged, so $k_0$ is even in $\delta$ and its first derivative vanishes at $\delta=0$. There, $du/d\delta=4k_0\tan(k_0/2)=\lambda$.

The centroid follows by integrating $\lambda sp=s(\ln p)''$ by parts:

$$\lambda m=2k_0\tan k_0(\tfrac12+\delta)-u .$$

Its derivative at $\delta=0$ is $\lambda\,dm/d\delta=2k_0^2/\cos^2(k_0/2)-\lambda$. Dividing by $\lambda\,du/d\delta=\lambda^2$ and using (19),

$$\left.\frac{dm}{du}\right|_{u=0}=\frac{1}{\lambda}\left(\frac{k_0}{\sin k_0}-1\right). \tag{20}$$

For $\lambda\to0$, (19) gives $\lambda\approx2k_0^2$, while the bracket in (20) tends to $k_0^2/6$. The slope returns to $1/12$, in agreement with (7).

## Numerical illustration

Consider sodium ions, Na⁺, with $N_m=$ 10¹⁰ cm⁻² in a silicon dioxide layer of thickness 100 nm at 300 °C, or 573.15 K. The model uses an assumed relative permittivity of 3.9, an assumed ramp rate of 0.05 V/s and assumed end voltages $V_{ox}=\pm$3 V. The permittivity is taken to be the same during the sweep and the flat-band readings.

**Basic quantities.**

| Quantity | Value |
|---|---|
| Thermal voltage $kT/q$ | 0.0494 V |
| Ion charge $Q_m$ | 1.60 × 10⁻⁹ C/cm² |
| Oxide capacitance $C_{ox}$ | 3.45 × 10⁻⁸ F/cm² |
| Ratio $\lambda$ from (16) | 0.939 |
| End value $u_0$ | 60.7 |

**Sweep.** The baseline is $\alpha C_{ox}=$ 1.73 × 10⁻⁹ A/cm². From (8), the ionic peak above it is 1.35 × 10⁻¹⁰ A/cm². Equation (9) gives a full width at half height of 0.411 V. The full area (12) is 8.01 × 10⁻¹¹ A V/cm².

**Finite range.** The sweep collects the fraction $F=$ 0.9671 of this area, by (11). The missed part is 3.29 percent in the dilute model.

**Flat-band shift.** Complete transfer, (15), gives $\Delta V_{FB}=$ −0.0464 V. Stress at the two assumed end voltages, (14), gives −0.0449 V.

**Check of the dilute premise.** Here (19) has the root $k_0=$ 0.672. The mean-field slope (20) is 1.015 times the dilute value $1/12$, so including the ions' own potential raises the ionic current at $V_{ox}=0$ by 1.5 percent. At the ends of the sweep, the bound places the missed fraction between 2.60 and 4.16 percent. The corresponding flat-band shift lies between −0.0445 V and −0.0452 V.